Hartree–Fock Hessian-vector products from one Fock-like build

Take a carbon monoxide molecule whose Hartree–Fock orbitals are close to self-consistency but not there yet. Mix a little of an empty π* orbital into an occupied σ orbital. The electron density changes, so the mean field felt by every electron changes too. How strongly does the energy curve along this mixing, and which small rotation of all the orbitals would lead to the minimum?

Both questions concern the second derivative of the energy with respect to orbital rotations, the orbital Hessian H. A Newton step p solves Hp = −g, where g is the orbital gradient. A solver such as conjugate gradients does not need individual elements of H. It asks for the vector Hx belonging to a trial rotation x, and the design problem is to supply that vector correctly and cheaply.

**Two naive answers**

The first naive answer freezes the mean field and charges each rotation the difference of orbital energies. This needs no integrals, but it omits the change of field just described. For the σ → π* rotation in CO it gives 75.5 eV, while the true curvature, computed below, is 44.0 eV.

The second naive answer forms H and multiplies. With o occupied and v virtual orbitals, H has (ov)² entries, and they require two-electron integrals transformed to the molecular orbitals. If o and v grow in proportion to the number N of basis functions, the storage grows as N⁴ and a dense transformation costs of order N⁵ operations. The result is correct, but most of the work goes into elements that the solver never inspects separately.

The remedy for both is to ask what the matrix does physically. It reports how the forces on the orbitals change when the orbitals are rotated. The part missing from the frozen-field answer is the mean field of a small density change, and a Fock-building routine computes mean fields of densities.

**Describing the rotation**

Assume real orbitals, orthonormal in a fixed basis, with integer occupations. Indices i, j label occupied orbitals, a, b virtual ones, and Greek letters basis functions. The columns of C = (C_o, C_v) hold the orbital coefficients. Rotated orbitals are

C(x) = C exp(X).

In blocks, occupied first,

X = [ 0, −xᵀ ; x, 0 ].

Here x is a v × o array. Since Xᵀ = −X, exp(X) is orthogonal and the orbitals stay orthonormal. To first order the occupied orbitals become C_o + C_v x. Rotations among occupied orbitals, or among virtual ones, leave the density unchanged and are left out.

The gradient and Hessian are defined at x = 0 by

E(x) = E(0) + g·x + ½ x·Hx + …,  with y·x = Σ_ai y_ai x_ai.

In the molecular-orbital basis the occupied projector is P0 = [1, 0; 0, 0]. After rotation it is

exp(X) P0 exp(−X) = P0 + [X, P0] + ½[X, [X, P0]] + ….

For the first-order term,

X P0 = [0, 0; x, 0],  P0 X = [0, −xᵀ; 0, 0],

P1 = [X, P0] = [0, xᵀ; x, 0].

For the second-order term,

X P1 = [−xᵀx, 0; 0, xxᵀ],  P1 X = [xᵀx, 0; 0, −xxᵀ],

P2 = ½[X, P1] = [−xᵀx, 0; 0, xxᵀ].

P1 mixes occupied and virtual orbitals. P2 moves population from the occupied to the virtual space; its trace vanishes because Tr xᵀx = Tr xxᵀ, so no electrons are created.

**The energy to second order**

For a closed shell (RHF) the basis-function density is D = 2C_oC_oᵀ. Define

J(D)_μν = Σ_λσ (μν|λσ) D_λσ,

K(D)_μν = Σ_λσ (μλ|σν) D_λσ,

G(D) = J(D) − ½K(D).

With h the one-electron matrix and E_nuc the nuclear repulsion,

E(D) = Tr hD + ½ Tr D G(D) + E_nuc.

The permutation symmetry of real integrals gives Tr A G(B) = Tr B G(A) for symmetric A and B. Replacing D by D + δ therefore produces two equal cross terms, ½Tr δG(D) and ½Tr D G(δ), which add to Tr δG(D). With F = h + G(D),

E(D + δ) = E(D) + Tr Fδ + ½ Tr δG(δ).

Nothing has been truncated, because the Hartree–Fock energy is quadratic in the density. Truncation enters when δ is expanded in x. Its first two orders are D1 = 2C P1 Cᵀ and D2 = 2C P2 Cᵀ. Written out,

D1 = 2(C_v x C_oᵀ + C_o xᵀ C_vᵀ).

This is the symmetrized transition density. Denote blocks in the orbital basis by subscripts, for example F_vo = C_vᵀFC_o. The first-order energy is

Tr F D1 = 2 Tr(F_ov x) + 2 Tr(F_vo xᵀ) = 4 Σ_ai F_ai x_ai,

because F is symmetric. Hence

g = 4F_vo.

There are two second-order contributions. The first is the population transfer in the existing field:

Tr F D2 = 2 Tr(F_vv xxᵀ) − 2 Tr(F_oo xᵀx)
 = 2 x·(F_vv x − xF_oo).

The second is the interaction of the density change with itself. D1 has the off-diagonal blocks 2x and 2xᵀ, and each contributes 2x·G_vo(D1) to the trace, so

½ Tr D1 G(D1) = ½ · 4 x·G_vo(D1) = 2 x·G_vo(D1).

The sum of the two must equal ½ x·Hx. A quadratic form fixes its linear map once the map is known to be self-adjoint. The Fock terms are self-adjoint because F_vv and F_oo are symmetric. The response term is self-adjoint because y·G_vo(D1(x)) = ¼ Tr D1(y) G(D1(x)), which is unchanged when x and y are exchanged. Therefore

Hx = 4[F_vv x − xF_oo + C_vᵀ G(D1) C_o].  (RHF)

The first two terms are the frozen-field answer and the last is its correction. F belongs to the current orbitals and is built once. Each new trial vector needs one further build, G(D1), which has the form of a Fock build without h.

The gradient block F_vo is absent from Hx even when it is large, because P2 has no occupied–virtual block. The formula therefore holds at orbitals that are not converged. This depends on the choice of coordinates: it holds for any parametrization with the same P1 and P2, such as the exponential, the Cayley form, or C_o + C_v x followed by orthonormalization. If x were replaced by x + q(x), with q quadratic, the energy would gain the second-order term g·q(x), and the Hessian would change unless g·q(x) vanishes for every x, as it does when g = 0. The formula also refers to x = 0, so after each finite rotation the new orbitals become the new origin.

**Why the density must be symmetrized**

C_v x C_oᵀ already contains all the numbers in x, so it is tempting to send only

T = 2C_v x C_oᵀ

to the build. To see what is lost, project the fields onto orbitals a and i. The Coulomb field of T gives

J_ai(T) = 2 Σ_bj (ai|bj) x_bj.

In the exchange field, λ carries orbital b and σ carries j:

K_ai(T) = 2 Σ_bj (ab|ij) x_bj.

For Tᵀ these roles are exchanged. The Coulomb result is the same, but

K_ai(Tᵀ) = 2 Σ_bj (aj|bi) x_bj.

With G = J − ½K,

G_ai(T) = Σ_bj [2(ai|bj) − (ab|ij)] x_bj,

G_ai(Tᵀ) = Σ_bj [2(ai|bj) − (aj|bi)] x_bj.

The one-sided density thus loses half of the Coulomb response and one of the two exchange terms. The physical reason is that a density is a product of two orbital factors, and a rotation changes both.

Adding the two halves to the Fock terms gives the explicit matrix:

H_ai,bj = 4[δ_ij F_ab − δ_ab F_ij + 4(ai|bj) − (ab|ij) − (aj|bi)].

Symmetrization costs no second build. J(Tᵀ) = J(T) since (μν|λσ) = (μν|σλ), and J(T) is a symmetric matrix. For exchange, renaming the summation indices and using integral symmetry gives

K(Tᵀ)_μν = Σ_λσ (μσ|λν) T_λσ = Σ_λσ (νλ|σμ) T_λσ = K(T)_νμ.

Hence G(Tᵀ) = G(T)ᵀ, and

G(D1) = G(T) + G(T)ᵀ.

One may symmetrize before the build or add the transpose afterwards. A routine that assumes a symmetric input must be given D1.

**Separate spins**

In UHF each spin s has its own orbitals, projector Pˢ and rotation xˢ. With P_t = Pᵅ + Pᵝ,

E = Tr hP_t + ½ Tr P_t J(P_t) − ½ Σ_s Tr Pˢ K(Pˢ) + E_nuc,

Fˢ = h + J(P_t) − K(Pˢ).

The first-order density of one spin carries no factor 2 for double occupation:

P1ˢ = C_vˢ xˢ C_oˢᵀ + C_oˢ xˢᵀ C_vˢᵀ.

The first-order energy is Σ_s Tr Fˢ P1ˢ = Σ_s 2Fˢ_vo·xˢ, so gˢ = 2Fˢ_vo. At second order the population transfer gives

Σ_s xˢ·(Fˢ_vv xˢ − xˢFˢ_oo).

Let P1_t = P1ᵅ + P1ᵝ. The Coulomb self-interaction is

½ Tr P1_t J(P1_t) = ½ Σ_s Tr P1ˢ J(P1_t) = Σ_s xˢ·[C_vˢᵀ J(P1_t) C_oˢ],

where the two off-diagonal blocks of P1ˢ cancel the factor ½. In the same way, exchange gives −Σ_s xˢ·[C_vˢᵀ K(P1ˢ) C_oˢ]. Setting the sum equal to ½ Σ_s xˢ·(Hx)ˢ yields

(Hx)ˢ = 2[Fˢ_vv xˢ − xˢFˢ_oo + C_vˢᵀ (J(P1_t) − K(P1ˢ)) C_oˢ].  (UHF)

One build now means one pass over the integrals, with one Coulomb contraction and one exchange contraction per spin. Inserting the integrals as before gives the same-spin block

2[δ_ij Fˢ_ab − δ_ab Fˢ_ij + 2(ai|bj) − (ab|ij) − (aj|bi)].

The block between opposite spins is 4(ai|bj), with a, i of one spin and b, j of the other. The spins are coupled through the Coulomb field alone.

Closed-shell orbitals provide a check on the factors. If both spins rotate by x, then P1_t = D1 and K(P1ˢ) = ½K(D1). The bracket is then the RHF bracket, and each spin receives half of the RHF product. If the spins rotate by x and −x, P1_t vanishes and the Coulomb response with it, leaving for the first spin

2[F_vv x − xF_oo − C_vᵀ K(P1) C_o].

Such a rotation polarizes the spins without changing the charge density to first order. The RHF product does not contain this motion, so a positive RHF Hessian does not show that the solution is stable against it. The UHF product is needed for that question.

**The resulting procedure**

For each set of orbitals, build F and extract F_oo, F_vv and g. For each trial vector x:

1. Form D1, or P1ᵅ and P1ᵝ for UHF.
2. Make one pass over the integrals to obtain the response field.
3. Project that field onto the virtual–occupied block.
4. Add the two Fock terms and multiply by 4 for RHF or 2 for UHF.

With dense stored integrals, a product costs of order N⁴ operations, plus matrix multiplications of order N³. The N⁵ transformation and the (ov)² array are gone. Dense stored basis-function integrals still occupy N⁴ numbers, so the storage falls below N⁴ when the integrals are recomputed in each pass or replaced by an approximate compact form, such as three-index density-fitted integrals with of order N³ numbers. The advantage depends on the number of products: if a solver needed a number growing as N, the total would again be of order N⁵.

Conjugate gradients can solve Hp = −g from such products, provided that H is positive definite. If a trial direction d gives d·Hd ≤ 0, the plain Newton step is no longer a reliable step towards a minimum, and some form of step control is required.

The derivation relied on an energy quadratic in the density. A density functional with a nonlinear exchange–correlation energy adds its own second derivative to the response field. Complex rotations also need a separate treatment, since their first-order density is not a real symmetric matrix.

**One rotation in carbon monoxide**

Consider CO at a chosen bond length of 1.13 Å, treated by RHF in the 6-31G basis. This level omits electron correlation and uses a small basis, so the numbers describe the model's energy surface. The curvatures are not excitation energies.

There are 7 occupied and 11 virtual orbitals, hence 77 rotations. Let x be 1 for the rotation from the highest occupied σ orbital i to one of the two degenerate lowest π* orbitals a, and 0 elsewhere. At convergence F is diagonal, and the Fock terms reduce to the gap

ε_a − ε_i = 3.88 − (−14.99) = 18.87 eV.

The two integrals needed are (ai|ai) = 1.597 eV and (aa|ii) = 12.647 eV. The contributions to the diagonal element are

frozen field: 4(ε_a − ε_i) = 75.47 eV,

Coulomb response: 4 · 4(ai|ai) = 25.56 eV,

exchange response: −4[(aa|ii) + (ai|ai)] = −56.98 eV.

Their sum is

H_ai,ai = 75.47 + 25.56 − 56.98 = 44.05 eV,

or 1.619 hartree. The angle is in radians and is treated as dimensionless. The frozen-field value is about 71% too high relative to this result. It would be correct for electrons that do not interact: moving two electrons through an angle θ would then cost 2(ε_a − ε_i) sin²θ, whose curvature at θ = 0 is 4(ε_a − ε_i).

The one-sided density would give the response 4[2(ai|ai) − (aa|ii)] = −37.81 eV and a curvature of 37.66 eV, which is too low by 4(ai|ai) = 6.39 eV.

An actual rotation by 0.02 rad tests the full value. The parabola predicts

½ · 44.05 eV · (0.02)² = 0.00881 eV,

and the directly computed rise is also 0.00881 eV to this precision.

**What the missing half does to convergence**

For a random trial vector at deliberately unconverged orbitals, the one-sided product differs from the correct one by only 2.0% of the correct product's norm. That might look harmless in a Newton solver. To see why it need not be, write H = M + B, where M is the one-sided matrix and B the missing part. Near the solution, let e be the remaining rotation error, so that g ≈ He. The step −M⁻¹g leaves

e′ ≈ e − M⁻¹He = −M⁻¹Be.

The solution is still a fixed point, but the error shrinks by a roughly constant factor per step, and only if the eigenvalues of M⁻¹B are smaller than 1 in magnitude. What matters is B relative to M along the slowest direction, which the norm for one random vector does not reveal. With B = 0 the linear term vanishes and the remaining error is of second order in e.

The comparison starts from CO orbitals displaced by a random rotation of norm 0.10 rad, 4.39 eV above the solution. The gradient norms are:

Start: 132 eV for both.
After 1 update: 0.75 eV symmetrized, 1.89 eV one-sided.
After 2 updates: 5.2 × 10⁻⁴ eV and 0.91 eV.
After 3 updates: 2.2 × 10⁻⁹ eV and 0.48 eV.
After 4 updates: 1.3 × 10⁻¹² eV and 0.26 eV.

The one-sided run settles into a reduction by roughly a half per update, as expected for a linear iteration: the largest eigenvalue of M⁻¹B at the solution is 0.54, matching the last ratio 0.26/0.48. The slow direction is not the softest rotation. Near the minimum the excess energy is ½ g·H⁻¹g, and the final excess of 1.2 × 10⁻⁴ eV corresponds to an effective curvature

g²/(2ΔE) = (0.26 eV)² / (2 × 1.2 × 10⁻⁴ eV) ≈ 280 eV,

well above the lowest RHF Hessian eigenvalue of 32 eV. In terms of Hessian eigenvalues λ and error components e, this ratio is Σλ²e²/Σλe², which weights stiff directions heavily: the softest rotation mixed with the stiffest one (2382 eV) at only 0.04 of its amplitude would already give 280 eV, so the ratio alone does not identify the slow direction. The eigenvector of M⁻¹B with eigenvalue 0.54 does: it is mainly a π → π* rotation (89% of its squared norm, the rest σ → σ*), it has no component along the five softest Hessian eigenvectors (32 to 48 eV), its overlap with the sixth (64 eV) is 0.41, and its ratio is 277 eV.

Both runs used 45 to 50 products per update, without a preconditioner and with each linear equation solved to a relative residual of 10⁻¹⁰. Symmetrization therefore did not make the individual solves more expensive. Since the full matrix has only 77 columns, this small molecule does not demonstrate a large saving; the case for avoiding the matrix rests on the scaling above.

The numerical check compares every column of the RHF and UHF products with explicit matrices, and one random product of each kind with finite differences of the energy. It does so at unconverged orbitals, where a gradient term wrongly included or left out would show. The largest discrepancies are below 10⁻¹¹ eV against the matrices and below 10⁻⁶ eV against the energy differences.

Numbers as computed

```
CO bond length: 1.13 angstrom; basis 6-31G
basis functions, occupied, virtual: 18, 7, 11
RHF rotations: 77; explicit Hessian entries: 5929
UHF alpha, beta electrons: 8, 6; rotations: 152
RHF total energy: -3065.8313 eV
gradient norm at unconverged RHF test point: 1364.67 eV
RHF product vs explicit matrix, max error: 5.6e-12 eV
RHF product vs energy differences, max error: 4.5e-07 eV
UHF product vs explicit matrix, max error: 3.0e-12 eV
UHF product vs energy differences, max error: 5.4e-07 eV
relative error of one-sided product: 0.0203
sigma orbital energy: -14.9915 eV
pi-star orbital energy: 3.8753 eV
orbital-energy gap: 18.8668 eV
integral (ai|ai): 1.5972 eV
integral (aa|ii): 12.6469 eV
four times gap: 75.4671 eV
Coulomb part of curvature: 25.5551 eV
exchange part of curvature: -56.9763 eV
diagonal curvature: 44.0459 eV = 1.61866 hartree
test rotation angle: 0.02 rad
actual energy rise: 0.008808 eV
parabola energy rise: 0.008809 eV
lowest RHF Hessian eigenvalue: 32.2285 eV
highest RHF Hessian eigenvalue: 2382.15 eV
Newton start: rotation norm 0.10 rad
energy above solution at start: 4.3883 eV
gradient norm after 0 updates: symmetrized 1.32e+02 eV, one-sided 1.32e+02 eV
gradient norm after 1 updates: symmetrized 7.53e-01 eV, one-sided 1.89e+00 eV
gradient norm after 2 updates: symmetrized 5.21e-04 eV, one-sided 9.11e-01 eV
gradient norm after 3 updates: symmetrized 2.23e-09 eV, one-sided 4.82e-01 eV
gradient norm after 4 updates: symmetrized 1.31e-12 eV, one-sided 2.60e-01 eV
products per update, symmetrized: [48, 50, 46, 45]
products per update, one-sided: [48, 49, 47, 47]
final energy error, symmetrized: 7.7e-13 eV
final energy error, one-sided: 1.2e-04 eV
```
